# Metastability of a central screw dislocation in a freely twisting wire

Take a gallium nitride wire of radius 20 nm with a screw dislocation along its axis. In the model below, shifting the whole dislocation sideways costs energy until it is 10.8 nm from the centre, where the cost has reached 2.06 eV for every nanometre of line. Yet a free surface attracts a dislocation. What holds this one at the centre, and why does the hold end at 0.54 of the radius?

## Entry 1. The dislocation on the axis

The wire is long and straight, with circular section of radius \(R\) and axis \(z\). Its lateral surface is free of traction. I use linear elasticity with one axial shear modulus \(\mu\), which covers an isotropic solid and a hexagonal crystal with its c axis along the wire. The algebra holds in any coherent units, including atomic units.

A screw dislocation of Burgers vector \(b\) on the axis has axial displacement \(u=b\theta/2\pi\), hence shear strain \(\gamma_{\theta z}=b/(2\pi r)\). There is no radial component, so the surface is already traction-free. Outside a core of radius \(r_0\) the energy per length is

\[
\int_{r_0}^{R}\frac{\mu}{2}\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr
=K\ln\frac{R}{r_0},\qquad K=\frac{\mu b^2}{4\pi}.
\]

The stress also carries a torque about the axis,

\[
M=\int_0^R r\,\frac{\mu b}{2\pi r}\,2\pi r\,dr=\frac{\mu bR^2}{2},
\]

where a term of order \(r_0^2\) has been dropped. If the ends are free to rotate, no torque can cross any section. The wire must therefore twist.

A twist \(\alpha\) per length adds the strain \(\alpha r\) to \(\gamma_{\theta z}\). Expanding the square in the energy gives

\[
E=K\ln\frac{R}{r_0}+M\alpha+\frac12D\alpha^2,\qquad
D=\mu\int_0^R r^2\,2\pi r\,dr=\frac{\pi\mu R^4}{2}.
\]

The minimum is at \(\alpha=-M/D=-b/(\pi R^2)\), where the total torque \(M+D\alpha\) vanishes. The energy gained is

\[
\frac{M^2}{2D}=\frac{\mu^2b^2R^4/4}{\pi\mu R^4}=K .
\]

For the example I take rough typical values: \(R=20\) nm, \(b=0.52\) nm, \(\mu=100\) GPa, and a chosen cut-off \(r_0=0.20\) nm. Then \(K=\mu b^2/4\pi=13.43\) eV/nm. The twist rate is \(0.52/(\pi\times20^2)\) rad/nm, or 23.7 degrees per micrometre. The relaxed energy is \(13.43\,(\ln100-1)=48.4\) eV/nm above that of a dislocation-free wire.

The gain \(K\) does not depend on \(R\). What matters next is how it changes when the dislocation moves.

## Entry 2. Off the axis, with twist forbidden

Put the dislocation at \((\xi,0)\), with \(q=\xi/R\). Let \(r_1\) be the distance from it and \(r_2\) the distance from the image point \((R^2/\xi,0)\), with \(\theta_1,\theta_2\) the corresponding angles. The trial displacement is

\[
u=\frac{b}{2\pi}(\theta_1-\theta_2).
\]

A circuit around the dislocation inside the wire raises \(\theta_1\) by \(2\pi\) and leaves \(\theta_2\) unchanged, so the Burgers vector is \(b\).

To check the surface, write the stresses through a function \(\psi\):

\[
\sigma_{xz}=\partial_y\psi,\qquad \sigma_{yz}=-\partial_x\psi .
\]

Equilibrium then holds identically. For a single dislocation, \(\psi=-(\mu b/2\pi)\ln r\) reproduces the stress of Entry 1 with the right sign. The present field has

\[
\psi=\frac{\mu b}{2\pi}\ln\frac{\xi r_2}{Rr_1}.
\]

On the surface, at polar angle \(\theta\),

\[
r_2^2=R^2+\frac{R^4}{\xi^2}-\frac{2R^3}{\xi}\cos\theta
=\frac{R^2}{\xi^2}\left(R^2+\xi^2-2R\xi\cos\theta\right)=\frac{R^2}{\xi^2}r_1^2 .
\]

Hence \(\psi=0\) there. The traction \(n_x\partial_y\psi-n_y\partial_x\psi\) is a derivative of \(\psi\) along the surface, so it vanishes. The net transverse force also vanishes, because integrals of \(\partial_x\psi\) and \(\partial_y\psi\) over the section reduce to edge integrals of \(\psi\). The displacement does not depend on \(z\), so there is no axial normal stress and no bending moment either. The wire is not asked to bend.

Since \(\nabla^2\psi=0\) outside the core, the energy becomes a boundary integral:

\[
E_0=\frac1{2\mu}\int|\nabla\psi|^2dA=\frac1{2\mu}\oint\psi\,\partial_n\psi\,dl .
\]

The outer edge gives nothing. On the core circle the normal points into the core, so \(\partial_n\psi=\mu b/(2\pi r_0)\) to leading order, and \(r_2\simeq(R^2-\xi^2)/\xi\). Therefore

\[
E_0=\frac b2\,\psi_{\rm core}=K\ln\frac{R^2-\xi^2}{Rr_0}
=K\left[\ln\frac R{r_0}+\ln(1-q^2)\right].
\]

Corrections are of relative order \(r_0^2/(R-\xi)^2\), so the formula needs \(R-\xi\gg r_0\).

Two limits check it. At \(\xi=0\) it returns Entry 1. Close to the surface it becomes \(K\ln[2(R-\xi)/r_0]\), the energy of a dislocation attracted by its image in a flat surface. Near the centre \(\ln(1-q^2)\simeq-q^2\), so without twist the centre is an energy maximum. The image force alone cannot explain the opening number.

## Entry 3. Off the axis, free to twist

The torque follows from \(\psi\) by one integration by parts:

\[
M=\int(x\sigma_{yz}-y\sigma_{xz})dA=-\int\mathbf r\cdot\nabla\psi\,dA=2\int\psi\,dA .
\]

The edge term vanishes because \(\psi=0\) there, and the core term vanishes as \(r_0\to0\). To find the last integral, introduce \(\varphi=(R^2-r^2)/2\), which is zero on the edge and obeys \(\nabla^2\varphi=-2\). Including the singularity, \(\nabla^2\psi=-\mu b\,\delta\) at the dislocation. Both functions vanish on the edge, so Green's identity gives

\[
0=\int(\varphi\nabla^2\psi-\psi\nabla^2\varphi)dA=-\mu b\,\varphi(\xi)+2\int\psi\,dA .
\]

Thus

\[
M=\mu b\,\varphi(\xi)=\frac{\mu b}{2}(R^2-\xi^2).
\]

At \(\xi=0\) this is the torque of Entry 1. At the surface it is zero, and so is the twist.

The twist strains are \((-\alpha y,\alpha x)\). Their cross term with the dislocation stress is \(\alpha\int(x\sigma_{yz}-y\sigma_{xz})dA=\alpha M\), so again \(E=E_0+M\alpha+D\alpha^2/2\). Minimising,

\[
\alpha=-\frac MD=-\frac{b(R^2-\xi^2)}{\pi R^4},\qquad
\frac{M^2}{2D}=\frac{\mu b^2(R^2-\xi^2)^2}{4\pi R^4}=K(1-q^2)^2 .
\]

The relaxed energy per length is

\[
\boxed{E(q)=K\left[\ln\frac R{r_0}+\ln(1-q^2)-(1-q^2)^2\right]}
\]

The two position-dependent terms compete. Moving outwards reduces the energy of the untwisted field, but it also reduces the torque and gives up part of the twist gain. For small \(q\),

\[
\ln(1-q^2)-(1-q^2)^2\simeq-q^2-1+2q^2=-1+q^2 .
\]

The lost twist gain is twice the image gain, so the centre is a local minimum.

For the rest of the range let \(s=1-q^2\). Then

\[
\frac1K\frac{dE}{dq}=-\frac{2q}{s}+4qs=\frac{2q}{s}(2s^2-1).
\]

This is positive for \(s>1/\sqrt2\) and negative for \(s<1/\sqrt2\). There is therefore one maximum between centre and surface:

\[
q_*=\sqrt{1-\frac1{\sqrt2}}=0.5412 .
\]

At that point \(\ln s=-\tfrac12\ln2\) and \(s^2=\tfrac12\), while the bracket without \(\ln(R/r_0)\) equals \(-1\) at the centre. The barrier is

\[
\Delta E_*=K\left[-\tfrac12\ln2-\tfrac12+1\right]=\frac K2(1-\ln2)=0.1534\,K .
\]

Direct integration of the strain energy density, followed by numerical minimisation over the twist, gives the maximum at 0.541196 \(R\) and the barrier as 0.153426 \(K\). It agrees with the formulas to all printed digits.

In the example the maximum lies at \(0.5412\times20=10.82\) nm, or 108.2 angstrom. The barrier is \(0.1534\times13.43=2.06\) eV/nm, or 0.206 eV/angstrom. The twist rate there is \(s=0.707\) of its central value.

Metastability has two meanings here. First, the energy returns to its central value where \(\ln s=s^2-1\) with \(s<1\). This occurs at \(q_c=0.741\), or 14.8 nm, and positions further out are lower than the centre. Secondly, the central state lies above a dislocation-free wire, by \(K[\ln(R/r_0)-1]\) when \(R\gg r_0\). The strain energy is an integral of a square, so it is positive for every \(R>r_0\); the negative value this formula gives for \(R<e\,r_0\) only shows that the dropped terms in \(r_0^2\) matter there. The centre is thus a local minimum but not the lowest state.

## Entry 4. How free must the twist be?

Suppose the surroundings resist twist with energy \(S\alpha^2/2\) per length. Then \(D\) becomes \(D+S\) in the minimisation, and the gain is multiplied by \(\lambda=D/(D+S)\):

\[
\frac{E}{K}=\ln\frac R{r_0}+\ln s-\lambda s^2,\qquad
\frac{E(q)-E(0)}{K}\simeq(2\lambda-1)q^2 .
\]

The centre is stable for \(\lambda>1/2\), that is for \(S<D\): a restraint that is at rest when the lattice is untwisted must be softer than the wire itself. At \(\lambda=1/2\) the quadratic term cancels and the remainder is \(-q^4\), so the centre is already unstable.

When \(\lambda>1/2\) the maximum is at \(s=1/\sqrt{2\lambda}\). It sits at \(0.54R\) for \(\lambda=1\) and moves into the centre as \(\lambda\to1/2\). The limit \(S\to\infty\) restores Entry 2.

A wire attached to a substrate at one end and free at the other still carries no torque, so away from the base the free result applies. If both ends are held so that the lattice has zero net twist, a straight dislocation shifted as a whole produces no uniform twist, and the centre is unstable to that shift. A coating or clamp applied after growth is different, because it rests at the twist \(\alpha_0=-b/(\pi R^2)\) that the wire already has, with energy \(S(\alpha-\alpha_0)^2/2\). The twist then departs from \(\alpha_0\) only at order \(q^2\), the term \(M\alpha_0=-2Ks\) supplies \(+2Kq^2\) against the image term \(-Kq^2\), and the centre is stable for every \(S\). For a rigid clamp at \(\alpha_0\) the position-dependent energy is \(K(\ln s-2s)\), with its maximum at \(s=1/2\), \(q=0.707\), and a barrier \(K(1-\ln2)=0.307\,K\) for a rigid shift.

## Entry 5. A section with facets

The energy formula extends to any section without holes, but whether the centre remains a minimum depends on the shape. Let \(\varphi\) satisfy \(\nabla^2\varphi=-2\) inside and \(\varphi=0\) on the edge, and let \(J=2\int\varphi\,dA\). Define the length \(\rho\) by the behaviour of \(\psi\) near the dislocation, \(\psi\simeq(\mu b/2\pi)\ln(\rho/r_1)\). The boundary integral of Entry 2 then gives \(E_0=K\ln(\rho/r_0)\), and Green's identity again gives \(M=\mu b\varphi\) at the dislocation.

Twisting now includes warping of the section. Its stress function is \(\mu\alpha\varphi\), so its energy is

\[
\frac{\mu\alpha^2}{2}\int|\nabla\varphi|^2dA=\frac{\mu\alpha^2}{2}\int2\varphi\,dA=\frac12\mu J\alpha^2,
\]

and its cross term with the dislocation is \(\alpha\int\nabla\psi\cdot\nabla\varphi\,dA=2\alpha\int\psi\,dA=\alpha M\). Minimising gives

\[
E=K\left[\ln\frac{\rho}{r_0}-\frac{2\pi\varphi^2}{J}\right].
\]

For the circle \(\rho=R(1-q^2)\), \(\varphi=R^2(1-q^2)/2\) and \(J=\pi R^4/2\), which returns the boxed result.

For a regular hexagon I map the unit disc \(|w|<1\) onto the section by \(f'(w)=(1-w^6)^{-1/3}\). In the disc \(\psi=-(\mu b/2\pi)\ln|(w-w_0)/(1-\bar w_0w)|\), and distances near \(w_0\) are stretched by \(|f'(w_0)|\), so \(\rho=(1-|w_0|^2)|f'(w_0)|\). The torsion function is \(\varphi=(h-|f|^2)/2\), where \(h\) is harmonic and equals \(|f|^2\) on the edge.

With \(K\) fixed, the barrier is 0.144 \(K\) towards the middle of a face and 0.156 \(K\) towards a corner. Relative to the circle these are 6% lower and 2% higher. The maxima lie at 0.544 and 0.579 of the centre-to-face distance. The facets of a regular hexagon thus shift the numbers but leave the central minimum in place. A long, flat section is different: \(J\) grows with its length while \(\varphi\) stays bounded, so the twist gain fades and the centre becomes unstable towards the long faces.

## Entry 6. The line need not move as a whole

For rigid displacement the barrier grows in proportion to wire length. A flexible line can instead send out one bow. With line tension \(T\), gentle slopes and \(\Delta E(\xi)=E(\xi)-E(0)\), its extra energy is

\[
U=\int\left[\frac T2\left(\frac{d\xi}{dz}\right)^2+\Delta E(\xi)\right]dz .
\]

Both \(T\) and the curvature of \(\Delta E\) at the centre are positive, so small bends of the central line also cost energy.

A stationary bow obeys \(T\xi''=d\Delta E/d\xi\). Multiplying by \(\xi'\) and integrating gives \(T\xi'^2/2=\Delta E\), with zero constant because the line returns to the centre far away. It turns back where \(\Delta E=0\), at \(\xi_c=q_cR\). This bow is a saddle of \(U\), not a minimum. Sliding it along \(z\) costs nothing, and that change is proportional to \(\xi'\), which has one sign change. A deformation without a sign change therefore lowers the energy, and the energy of the bow is the barrier to escape. The two terms in \(U\) are equal, so \(U=\int2\Delta E\,dz\). With \(dz=d\xi\sqrt{T/(2\Delta E)}\) on each side,

\[
U=2\int_0^{\xi_c}\sqrt{2T\,\Delta E}\;d\xi .
\]

At a free end the condition \(\xi'=0\) allows half of this shape, with half the energy.

For a rough isotropic estimate I take \(T=K\frac{1+\nu}{1-\nu}\ln(R/r_0)\) with Poisson ratio \(\nu=0.20\). This gives \(T=1.5\times4.605\,K=6.91\,K\). The bow then costs about 380 eV in the interior and 190 eV at a free end. These are isotropic values, and the cost and length of the bow vary as \(\sqrt T\). The anisotropy of GaN matters here: with \(c_{11},c_{12},c_{13},c_{33},c_{44}=390,145,106,398,105\) GPa the factor 1.5 in \(T\) becomes about 2.7, and another published set of constants gives 3.1. At fixed \(K\) this raises the cost and the length by 33 to 45%, to roughly 510 to 550 eV in the interior. The figures below keep the isotropic \(T\). At 1300 K, where \(kT=0.112\) eV, the end value is about 1700 \(kT\).

The largest slope is \(\sqrt{2\times0.1534/6.91}=0.21\), and the interior bow is about 190 nm long between the points at \(0.1R\). This supports the use of a local energy in the interior. Within about one radius of a free end that energy is itself altered, so 190 eV is an order of magnitude. The wire must also be longer than the bow for the interior estimate to apply, and clearly longer than half the bow for the end estimate.

## Entry 7. Beside a real GaN wire

The inputs are rough values for a c-axis GaN wire, whose hexagonal symmetry justifies the single modulus. If the section is a regular hexagon instead of a circle, the barrier towards a face is lower by the 6% found above. The piezoelectric polarisation produced by these axial shears is proportional to the strain vector \((\gamma_{xz},\gamma_{yz})\). That vector is divergence-free and tangent to the surface, so for a straight line it creates no bound charge and no piezoelectric field. A charged core is a separate effect outside the model: one electron per lattice period \(c\), with the surface potential pinned, has an image energy of about 0.2 eV/nm at the maximum, and the field of a fully depleted wire doped at \(10^{18}\) cm\(^{-3}\) adds a term of about 0.1 eV/nm, each 5 to 10% of the barrier.

Surface elasticity is not in the model. An assumed surface shear modulus \(\mu_s=5\) N/m adds a torsional stiffness \(2\pi R^3\mu_s\), which relative to \(D\) is \(4\mu_s/(\mu R)=0.01\). Its effect on the image field is not calculated. The twist strain at the surface is 0.0083. Its square, the relative scale of finite-strain corrections to the energy of twisting, is \(7\times10^{-5}\). Near the core the dislocation's own strain \(b/(2\pi r)\) is far larger and linear elasticity fails; the cut-off \(r_0\) stands in for that region. Heating changes \(\mu\), and the barrier changes in proportion.

The model also assumes free sideways motion, which may fail. The largest restoring force is \(0.436\,K/R\), at \(0.32R\). Divided by \(b\), it corresponds to a stress of 0.090 GPa. An assumed lattice friction of 1 GPa is eleven times larger and, unless thermal activation helps the line along, would hold a dislocation placed anywhere between the centre and the energy maximum where it is. The elastic pull equals that friction only at \(R=1.8\) nm, where a continuum model is itself doubtful. The calculation therefore shows that the centre is elastically metastable. It does not show that a dislocation formed elsewhere will travel there.

The remaining digits are in the numerical output below.

## Calculated quantities

```
Maximum position, formula: 0.541196 R
Maximum position, direct integration: 0.541196 R
Barrier, formula: 0.153426 K
Barrier, direct integration: 0.153426 K
Radius where energy equals central value: 0.74110 R
Largest restoring force: 0.4360 K/R at 0.3226 R
Input wire radius R: 20.0 nm
Input Burgers vector b: 0.52 nm
Input core cut-off r0: 0.20 nm
Input shear modulus (rough): 100 GPa
Input temperature (rough): 1300 K
Energy scale K: 13.430 eV/nm
Central energy above dislocation-free wire: 48.42 eV/nm
Radius of maximum: 10.824 nm = 108.24 angstrom
Barrier: 2.061 eV/nm = 0.2061 eV/angstrom
Crossing radius: 14.82 nm
Twist rate, centred: 23.71 degree/um
Twist rate at maximum / centred: 0.7071
Twist strain at surface, centred: 0.00828
Squared twist strain (finite-strain scale): 6.85e-05
Thermal energy kT: 0.1120 eV
Hexagon torsion constant J/side^4: 1.0355
Hexagon barrier towards face: 0.1442 K
Hexagon maximum towards face: 0.5442 centre-face distance
Hexagon barrier towards corner: 0.1560 K
Hexagon maximum towards corner: 0.5786 centre-face distance
Input Poisson ratio (rough): 0.20
Line tension (rough): 6.91 K
Bowed escape energy, interior (rough): 382 eV
Bowed escape energy, free end (rough): 191 eV
Free-end escape energy / kT (rough): 1707
Largest slope of bowed line: 0.211
Bow length between points at 0.1 R: 191.8 nm
Input surface shear modulus (assumed): 5.0 N/m
Relative surface torsional stiffness: 0.0100
Largest elastic stress towards centre: 0.0902 GPa
Input lattice friction (assumed): 1.00 GPa
Wire radius where pull equals friction: 1.80 nm
```
